\textbf{Lecturer:} During the bake of a chemically amplified EUV resist, one acid can remove the protecting groups of many polymer sites. The catalytic chain length $\nu$ is the number of sites deprotected per initial acid. We want $\nu$ when acid is also being lost.

Let $H(t)$ be the number of active acids per unit volume and $M(t)$ the number of protected sites per unit volume. The bake starts at $t=0$ with $H(0)=H_0>0$ and $M(0)=M_0>0$. Temperature and film volume are constant, and no acid is generated during the bake. The premises are then two rate laws,
\begin{equation}
\frac{dH}{dt}=-k_l H ,\qquad \frac{dM}{dt}=-k_a H M ,
\label{rates}
\end{equation}
with positive constants $k_l$ (inverse time) and $k_a$ (volume per time).

\textbf{Student:} The acid takes part in every deprotection. Why is there no term $-k_aHM$ in the first equation?

\textbf{Lecturer:} Because we assume a catalyst: the proton that starts a deprotection is released again when it ends. If each deprotection used up its acid, at most $H_0$ sites per volume could react, and $\nu$ could not exceed 1. The term $-k_lH$ describes a separate process, in which an active acid is permanently disabled with probability $k_l\,dt$ in each interval $dt$.

\textbf{Student:} Suppose the acid is disabled by a base. That takes two partners, so the loss should be second order.

\textbf{Lecturer:} Write it that way, with base concentration $Q$ and rate $k_qQH$. If each neutralisation consumes one base and nothing else does, $Q$ stays between $Q_0-H_0$ and $Q_0$. For $H_0\ll Q_0$ it is therefore nearly constant, and the loss becomes first order with $k_l=k_qQ_0$. Without that condition, a base that is used up falls outside our premises.

\textbf{Student:} And where does it enter that the acid is bound to the polymer?

\textbf{Lecturer:} In what is missing from (\ref{rates}). We take the bound acid to stay in its own small volume element, so there is no diffusion term, and the two equations hold at each point with the local $H_0$. We also assume that an acid meets protected sites at their mean local density $M$. That second premise is a separate one.

\textbf{Student:} I will come back to it. First solve the equations.

\textbf{Lecturer:} Start with the acid, whose equation does not contain $M$. By the product rule,
\begin{equation}
\frac{d}{dt}\left(H e^{k_l t}\right)=\left(\frac{dH}{dt}+k_lH\right)e^{k_lt}=0 .
\end{equation}
The bracket on the left keeps its initial value $H_0$, so
\begin{equation}
H(t)=H_0e^{-k_lt}.
\label{acid}
\end{equation}

\textbf{Student:} For $M$ I would divide by $M$ and integrate. But am I allowed to divide before I know that $M$ does not reach zero?

\textbf{Lecturer:} We can avoid the division. Define the accumulated acid exposure
\begin{equation}
A(t)=\int_0^tH(u)\,du ,\qquad \frac{dA}{dt}=H .
\end{equation}
Then
\begin{equation}
\frac{d}{dt}\left(Me^{k_aA}\right)=\left(\frac{dM}{dt}+k_aHM\right)e^{k_aA}=0 .
\end{equation}
Since $A(0)=0$, the conserved product equals $M_0$, and
\begin{equation}
M(t)=M_0e^{-k_aA(t)} .
\label{general}
\end{equation}
This is positive at every finite time, so your division would have been legitimate. What remains is the integral of (\ref{acid}):
\begin{equation}
A(t)=H_0\int_0^te^{-k_lu}\,du=H_0\tau ,\qquad
\tau=\frac{1-e^{-k_lt}}{k_l} .
\label{tau}
\end{equation}
Inserting it gives the protected fraction,
\begin{equation}
\frac{M}{M_0}=\exp\left[-\frac{k_aH_0}{k_l}\left(1-e^{-k_lt}\right)\right]=e^{-s},\qquad s=k_aH_0\tau .
\label{fraction}
\end{equation}

\textbf{Student:} You gave $\tau$ a name. Is it more than an abbreviation?

\textbf{Lecturer:} It is the time in which acid at its full initial concentration would do the same work. The integrand in (\ref{tau}) is below 1 for $u>0$, so $\tau<t$. Also $e^{-k_lt}>0$, so $\tau<1/k_l$. When $k_l\to0$ at fixed $t$, the integrand tends to 1 and $\tau\to t$, which is the result without acid loss.

\textbf{Student:} If some sites are still protected, I can simply bake longer.

\textbf{Lecturer:} That helps up to a limit. As $t\to\infty$, $\tau\to1/k_l$ and
\begin{equation}
\frac{M(\infty)}{M_0}=\exp\left(-\frac{k_aH_0}{k_l}\right)>0 .
\label{residual}
\end{equation}
The acid dies out before the sites do. To go below this fraction at the same rate constants, you need a larger $H_0$.

\textbf{Student:} Now the chain length. The number of deprotected sites per volume is $M_0-M$. Should I divide by the acid I started with or by the acid still active?

\textbf{Lecturer:} By the acid you started with, because the acids lost on the way have contributed deprotections too. Dividing by $H(t)$ would add a factor $e^{k_lt}$, which grows even when hardly any site reacts any more. So we define
\begin{equation}
\nu=\frac{M_0-M}{H_0}=\frac{M_0}{H_0}\left(1-e^{-s}\right).
\label{nu}
\end{equation}
Integrating the second rate law gives the same quantity as a history,
\begin{equation}
\nu=\int_0^tk_aM(u)\,e^{-k_lu}\,du .
\label{history}
\end{equation}
Here $e^{-k_lu}$ is the probability that an initial acid is still active at time $u$, and $k_aM(u)$ is its deprotection rate if it is.

\textbf{Student:} At low dose $H_0$ goes to zero, and (\ref{nu}) becomes zero divided by zero.

\textbf{Lecturer:} So we need bounds on the numerator. For $s>0$,
\begin{equation}
1-e^{-s}=\int_0^se^{-u}\,du<s ,
\label{upper}
\end{equation}
because the integrand is below 1 for $u>0$. The same inequality, with $u$ in place of $s$, says $e^{-u}>1-u$. Put that into the integral:
\begin{equation}
1-e^{-s}>\int_0^s(1-u)\,du=s-\frac{s^2}{2} .
\label{lower}
\end{equation}
Now multiply both inequalities by $M_0/H_0$ and use $M_0s/H_0=k_aM_0\tau$. With
\begin{equation}
\nu_0=k_aM_0\tau=\frac{k_aM_0}{k_l}\left(1-e^{-k_lt}\right)
\label{nulow}
\end{equation}
we obtain
\begin{equation}
\nu_0\left(1-\frac{s}{2}\right)<\nu<\nu_0 .
\label{squeeze}
\end{equation}
Let $H_0\to0$ at fixed $t$, $M_0$, $k_a$ and $k_l$. Then $s\to0$ while $\nu_0$ stays fixed, and $\nu$ is squeezed onto $\nu_0$. This is the low-dose chain length, provided that the initial acid concentration goes to zero with the dose.

\textbf{Student:} ``Low'' compared with what?

\textbf{Lecturer:} The condition is $s\ll1$, since by (\ref{squeeze}) the relative shortfall of $\nu$ below $\nu_0$ is less than $s/2$. You can read $s$ as
\begin{equation}
s=\frac{\nu_0H_0}{M_0} .
\end{equation}
It compares the number of sites that the acids would deprotect at undiminished $M_0$ with the number of sites present. At low dose the acids do not compete for sites.

\textbf{Student:} Then where is the upper limit on $\nu$?

\textbf{Lecturer:} It takes one more step. Because $\tau<1/k_l$,
\begin{equation}
\nu<\nu_0<\nu_\infty ,\qquad \nu_\infty=\frac{k_aM_0}{k_l} .
\label{bound}
\end{equation}
The limit $\nu_\infty$ is the initial deprotection rate of one acid multiplied by its mean lifetime $1/k_l$.

\textbf{Student:} Perhaps a smaller number would also serve as a bound.

\textbf{Lecturer:} Not one that holds for all doses and bake times. Choose $t$ long enough and $\nu_0$ comes as close to $\nu_\infty$ as you like; then choose $H_0$ small enough and $\nu$ comes as close to $\nu_0$ as you like. At a given dose there is a second bound, $\nu<M_0/H_0$, which follows from (\ref{nu}) because $e^{-s}>0$. You cannot deprotect more sites than exist.

\textbf{Student:} A higher dose deprotects more of the resist. Surely that means the amplification has improved.

\textbf{Lecturer:} The two move in opposite directions. Write the ratio of $\nu$ to its low-dose value as
\begin{equation}
\frac{\nu}{\nu_0}=\frac{1-e^{-s}}{s}=\int_0^1e^{-sx}\,dx .
\label{ratio}
\end{equation}
For $x>0$ the integrand falls as $s$ grows, so at a fixed bake $\nu$ falls with $H_0$. The deprotected fraction $1-e^{-s}$ rises with $H_0$. More acids do more work in total, but each does less, because the others have already taken some of its sites.

\textbf{Student:} EUV photons arrive at random, so $H_0$ differs from place to place. Can I insert its average?

\textbf{Lecturer:} Not in general, because (\ref{fraction}) is not linear in $H_0$. Compare a uniform film with one in which half the volume has no acid and the other half has $2H_0$. The mean acid concentration is the same. The acid-free half stays fully protected, and the other half keeps the fraction $e^{-2s}$. The difference in mean protected fraction is
\begin{equation}
\frac{1+e^{-2s}}{2}-e^{-s}=\frac{\left(1-e^{-s}\right)^2}{2}>0 .
\label{patchy}
\end{equation}
The uneven film is less deprotected by the same number of acids, so its chain length is lower. Bound acid matters here: with no transport in the model, the bake does not even out the two halves.

\textbf{Student:} Back to the bound. Does it say that no single acid can deprotect more than $\nu_\infty$ sites?

\textbf{Lecturer:} No, $\nu$ is an average over acids. Take the low-dose limit with a bake long enough for every acid to be lost. An active acid deprotects at rate $k_aM_0$ and is lost at rate $k_l$, both independent of its past. Its next event is therefore a deprotection with probability
\begin{equation}
r=\frac{k_aM_0}{k_aM_0+k_l}=\frac{\nu_\infty}{1+\nu_\infty} .
\end{equation}
To reach at least $m$ deprotections, the acid needs $m$ such outcomes in a row:
\begin{equation}
P(n\ge m)=r^m .
\label{tail}
\end{equation}
This is positive for every $m$, so single acids can exceed $\nu_\infty$. The mean of a count is the sum of its tail probabilities,
\begin{equation}
\langle n\rangle=\sum_{m=1}^{\infty}r^m=\frac{r}{1-r}=\nu_\infty ,
\end{equation}
which agrees with the limit found from the rate equations.

\textbf{Student:} Now my postponed objection. A bound acid reaches the sites around its anchor and no others. It uses up its own neighbourhood, even when no second acid is near. Your rate $k_aM_0$ ignores that.

\textbf{Lecturer:} It does, and we can calculate the consequence. Give an isolated acid $N$ protected sites within reach, each deprotected at rate $\kappa$ while the acid is active. The acid is lost between $u$ and $u+du$ with probability $k_le^{-k_lu}du$, and by then a given site has reacted with probability $1-e^{-\kappa u}$. For a complete bake, the site reacts with probability
\begin{equation}
\int_0^\infty k_le^{-k_lu}\left(1-e^{-\kappa u}\right)du
=1-\frac{k_l}{k_l+\kappa}=\frac{\kappa}{\kappa+k_l} .
\end{equation}

\textbf{Student:} But the $N$ sites share one acid, so their fates are not independent.

\textbf{Lecturer:} Expectation values add without independence, so the mean number is $N\kappa/(\kappa+k_l)$. Match the initial rate to the earlier model by setting $N\kappa=k_aM_0$. Then
\begin{equation}
\nu_N=\frac{k_aM_0}{k_l+k_aM_0/N}=\frac{\nu_\infty}{1+\nu_\infty/N} .
\label{reach}
\end{equation}
This lies below both $\nu_\infty$ and $N$. It tends to $\nu_\infty$ when $N\gg\nu_\infty$, which is the condition for using the mean density $M$ for an isolated bound acid. The bound survives your objection, but the chain length is reduced.

\textbf{Student:} Then show me numbers for a chain length of a few tens.

\textbf{Lecturer:} Take a model EUV resist with bound acid. All its parameters are assumed: $M_0=2$ nm$^{-3}$, $H_0=0.04$ nm$^{-3}$, $k_a=0.4$ nm$^3$/s, $k_l=0.02$ s$^{-1}$, and a bake of 60 s. From (\ref{tau}), the effective time is $\tau=34.9$ s. Equation (\ref{fraction}) then gives
\begin{equation}
s=0.559,\qquad \frac{M}{M_0}=0.572 .
\end{equation}
The chain length and its two upper limits are
\begin{equation}
\nu=21.4,\qquad \nu_0=28.0,\qquad \nu_\infty=40.0 .
\end{equation}

\textbf{Student:} So $\nu$ is well short of $\nu_\infty$. Which part is due to the dose and which to the bake time?

\textbf{Lecturer:} The step from $\nu_\infty$ down to $\nu_0$ comes from stopping the bake while some acid is still active. The step from $\nu_0$ down to $\nu$ comes from competition for sites. Reduce $H_0$ to a tenth at the same bake, and the second step nearly closes: $\nu$ rises to 27.2. Keep the original $H_0$ and bake without end instead, and (\ref{residual}) still leaves a fraction 0.449 of the sites protected.

\textbf{Student:} And the spread between single acids?

\textbf{Lecturer:} At low dose and after a complete bake, (\ref{tail}) gives a probability of 0.139 that an acid deprotects at least 80 sites, twice the mean. That figure uses the mean site density. If an isolated bound acid instead reaches an assumed $N=200$ sites, (\ref{reach}) lowers the complete-bake mean from 40.0 to 33.3.